**Equal energy density, different distributions in a biased diffusive wire**

The program tests that the two-step and hot-electron distributions share the local energy density u = ν[π²(kT)²/6 + s(1−s)(eV)²/2]. Here ν is the density of states, s the fractional position along the wire, T the bath temperature and V the bias. It asserts this by quadrature from the definitions, including cases with unequal reservoir temperatures, and also asserts the noise formulas and the lower entropy of the two-step state. A discretized kinetic equation with explicit pair collisions is solved at two collision strengths: the energy profile agrees with that of both limits to within 0.05%, while the midpoint distribution approaches the predicted Fermi function. A further test makes the diffusivity depend on energy and finds the predicted failure of the equality. For a 1 µm zinc wire at 1.5 K and 1 mV, with rough material values, the output gives 3.18 µeV/nm³ at the midpoint in both limits and a hot-electron temperature of 3.53 K. The estimated phonon cooling there is 0.7% of the Joule power for the two-step state and 1.6% for the hot state.

## Check in Python

```python
"""
Result under test: in a voltage-biased diffusive wire without phonon cooling,
the two-step distribution and the hot-electron Fermi distribution have equal
local excitation energy density
    u = nu * [ (pi*kT)^2/6 + s*(1-s)*(eV)^2/2 ].
s  : position / wire length;  nu : density of states (both spins), constant
ev : bias energy;  kt : bath thermal energy;  mu = (1-s)*ev : local potential
Left reservoir is at potential ev, right reservoir at 0.
The hot temperature obeys kTe^2 = kT^2 + 3*s*(1-s)*(eV)^2/pi^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, quad
from scipy.optimize import fsolve
from scipy.special import expit, entr, zeta


def fermi(energy, kt):
    return expit(-energy / kt)


def two_step(energy, s, ev, kt_left, kt_right):
    return (1 - s) * fermi(energy - ev, kt_left) + s * fermi(energy, kt_right)


def hot_kt(s, ev, kt_left, kt_right):
    return np.sqrt((1 - s) * kt_left**2 + s * kt_right**2
                   + 3 * s * (1 - s) * ev**2 / np.pi**2)


def integrals(distribution, mu, span):
    """Excess number, excitation energy, noise integral, entropy (per nu)."""
    eps = np.linspace(0, span, 12001)
    above = distribution(mu + eps)
    below = distribution(mu - eps)
    number = simpson(above - (1 - below), x=eps)
    energy = simpson(eps * (above + 1 - below), x=eps)
    noise = simpson(above * (1 - above) + below * (1 - below), x=eps)
    entropy = simpson(entr(above) + entr(1 - above)
                      + entr(below) + entr(1 - below), x=eps)
    return np.array([number, energy, noise, entropy])


def both_limits(s, ev, kt_left, kt_right):
    mu = (1 - s) * ev
    kte = hot_kt(s, ev, kt_left, kt_right)
    span = ev + 40 * max(kt_left, kt_right, kte)
    free = integrals(lambda e: two_step(e, s, ev, kt_left, kt_right), mu, span)
    hot = integrals(lambda e: fermi(e - mu, kte), mu, span)
    return free, hot


def free_noise(s, ev, kt):
    return (((1 - s)**2 + s**2) * kt
            + s * (1 - s) * ev / np.tanh(ev / (2 * kt)))


# --- Moments from their definitions, also for unequal reservoir temperatures
worst_energy_gap = 0.0
for s in (0.1, 0.25, 0.5, 0.8):
    for kl, kr in ((0.05, 0.05), (0.15, 0.15), (0.1, 0.3)):
        free, hot = both_limits(s, 1.0, kl, kr)
        formula = (np.pi**2 * ((1 - s) * kl**2 + s * kr**2) / 6
                   + s * (1 - s) / 2)
        assert abs(free[0]) < 1e-7 and abs(hot[0]) < 1e-7
        assert abs(free[1] / formula - 1) < 1e-6
        assert abs(hot[1] / formula - 1) < 1e-6
        worst_energy_gap = max(worst_energy_gap, abs(free[1] / hot[1] - 1))
        assert free[3] < hot[3]
        assert abs(hot[2] / hot_kt(s, 1.0, kl, kr) - 1) < 1e-6
        if kl == kr:
            assert abs(free[2] / free_noise(s, 1.0, kl) - 1) < 1e-6

# --- Joule heating is the curvature of the energy profile
step = 0.05
profile = [both_limits(0.4 + j * step, 1.0, 0.1, 0.1)[0][1] for j in (-1, 0, 1)]
curvature = (profile[0] - 2 * profile[1] + profile[2]) / step**2
assert abs(curvature + 1) < 1e-4

# --- Noise of the whole wire in the cold limit
cold = 1e-6
fano_free = 2 * quad(lambda s: free_noise(s, 1.0, cold), 0, 1)[0]
fano_hot = 2 * quad(lambda s: hot_kt(s, 1.0, cold, cold), 0, 1)[0]
assert abs(fano_free - 1 / 3) < 1e-4
assert abs(fano_hot - np.sqrt(3) / 4) < 1e-4

# --- Kinetic equation f'' + strength*collisions = 0 with explicit pair events
# Energies in units of eV, measured from the mean reservoir potential.
de = 0.1
levels = de * np.arange(-40, 41)
kt_model = 0.15
intervals = 16
s_in = np.arange(1, intervals) / intervals
left_end = fermi(levels - 0.5, kt_model)
right_end = fermi(levels + 0.5, kt_model)
free_model = np.outer(1 - s_in, left_end) + np.outer(s_in, right_end)
mu_model = 0.5 - s_in
kte_model = hot_kt(s_in, 1.0, kt_model, kt_model)
hot_model = fermi(levels[None, :] - mu_model[:, None], kte_model[:, None])
middle = intervals // 2 - 1


def scattering_rates(f):
    """Rates into empty and out of filled levels; one electron gains omega
    while a partner loses omega, with kernel omega**(-3/2)."""
    into = np.zeros_like(f)
    out = np.zeros_like(f)
    for k in range(1, 21):
        kernel = (k * de)**-1.5 * de**2
        low, high = f[:, :-k], f[:, k:]
        ups = kernel * np.sum(low * (1 - high), axis=1)[:, None]
        downs = kernel * np.sum(high * (1 - low), axis=1)[:, None]
        into[:, :-k] += ups * high
        into[:, k:] += downs * low
        out[:, :-k] += downs * (1 - high)
        out[:, k:] += ups * (1 - low)
    return into, out


def solve_kinetic(strength):
    n = intervals - 1
    laplace = intervals**2 * (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1))
    ends = np.zeros((n, levels.size))
    ends[0] += intervals**2 * left_end
    ends[-1] += intervals**2 * right_end
    f = free_model.copy()
    diagonal = np.arange(n)
    for _ in range(4000):
        into, out = scattering_rates(f)
        matrices = np.repeat(laplace[None], levels.size, axis=0)
        matrices[:, diagonal, diagonal] += strength * (into + out).T
        rhs = (strength * into + ends).T[..., None]
        change = np.linalg.solve(matrices, rhs)[..., 0].T - f
        f = f + 0.45 * change      # damping keeps the iteration stable
        if np.max(np.abs(change)) < 1e-10:
            return f
    raise AssertionError("kinetic iteration did not converge")


u_model = np.pi**2 * kt_model**2 / 6 + s_in * (1 - s_in) / 2
shape_free = np.max(np.abs(free_model[middle] - hot_model[middle]))
kinetic_report = []
for strength in (3.0, 100.0):
    f = solve_kinetic(strength)
    offset = levels[None, :] - mu_model[:, None]
    gap_free = np.max(np.abs(np.sum(offset * (f - free_model), 1) * de / u_model))
    gap_hot = np.max(np.abs(np.sum(offset * (f - hot_model), 1) * de / u_model))
    shape = np.max(np.abs(f[middle] - hot_model[middle]))
    assert gap_free < 1e-5
    assert gap_hot < 5e-4          # finite energy window cuts the hot tails
    kinetic_report.append((strength, max(gap_free, gap_hot), shape))
assert kinetic_report[1][2] < kinetic_report[0][2] < shape_free
assert kinetic_report[1][2] < 0.2 * shape_free

# --- Energy-dependent diffusivity D ~ 1 + b*(E-mu): equality must fail
s_b, slope, kt_b = 0.25, 0.05, 0.1
mu_b = 1 - s_b
grid = np.linspace(-7, 7, 7001)
dgrid = grid[1] - grid[0]
free_b = two_step(grid + mu_b, s_b, 1.0, kt_b, kt_b)
weight = 1 + slope * grid


def flow_mismatch(parameters):
    diff = fermi(grid - parameters[0], parameters[1]) - free_b
    return [np.sum(weight * diff) * dgrid, np.sum(weight * grid * diff) * dgrid]


shift_b, kte_b = fsolve(flow_mismatch, [0.0, hot_kt(s_b, 1.0, kt_b, kt_b)],
                        xtol=1e-12)
assert np.max(np.abs(flow_mismatch([shift_b, kte_b]))) < 1e-9
difference_b = np.sum(grid * (fermi(grid - shift_b, kte_b) - free_b)) * dgrid
p = 1 - s_b
third_cumulant = p * (1 - p) * (1 - 2 * p)
predicted_b = slope * third_cumulant / 3
assert abs(difference_b / predicted_b - 1) < 0.02

# --- Worked example: normal-state zinc wire, rough typical material values
e, hbar, kb, mass = const.e, const.hbar, const.k, const.m_e
length, width, thick = 1e-6, 100e-9, 50e-9
bath, bias = 1.5, 1e-3
density = 1.3e29                  # m^-3, rough
diffusivity = 0.01                # m^2/s, rough
critical = 0.85                   # K, rough
phonon_constant = 1e9             # W m^-3 K^-5, rough
section = width * thick
fermi_energy = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * mass)
nu = 1.5 * density / fermi_energy                 # J^-1 m^-3
nu_ev = nu * e * 1e-27                            # eV^-1 nm^-3
sigma = e**2 * nu * diffusivity
free_path = 3 * diffusivity / np.sqrt(2 * fermi_energy / mass)
mev = 1e-3 * e
kt = kb * bath / mev
ev = bias * e / mev
to_kelvin = mev / kb

print(f"wire length {length*1e6:.1f} um, width {width*1e9:.0f} nm, "
      f"thickness {thick*1e9:.0f} nm")
print(f"bath {bath:.2f} K, bias {bias*1e3:.2f} mV, kT {kt:.4f} meV, "
      f"eV/kT {ev/kt:.3f}")
print(f"rough inputs: density {density*1e-6:.2e} cm^-3, "
      f"D {diffusivity*1e4:.0f} cm2/s")
print(f"rough inputs: Tc {critical:.2f} K, "
      f"phonon constant {phonon_constant:.1e} W/(m3 K5)")
print(f"Fermi energy {fermi_energy/e:.3f} eV, "
      f"density of states {nu_ev:.3f} /(eV nm3)")
print(f"conductivity {sigma:.3e} S/m, "
      f"wire resistance {length/(sigma*section):.3f} ohm")
for s in (0.25, 0.5):
    free, hot = both_limits(s, ev, kt, kt)
    kte = hot_kt(s, ev, kt, kt)
    scale = nu_ev                                  # meV^2/eV = micro-eV
    thermal = scale * np.pi**2 * kt**2 / 6
    bias_part = scale * s * (1 - s) * ev**2 / 2
    assert abs(free[1] / hot[1] - 1) < 1e-6
    print(f"s={s:.2f}: mu {(1-s)*ev:.3f} meV, kTe {kte:.4f} meV, "
          f"Te {kte*to_kelvin:.3f} K")
    print(f"  u by quadrature: two-step {scale*free[1]:.5f}, "
          f"hot {scale*hot[1]:.5f} ueV/nm3")
    print(f"  u by formula: thermal {thermal:.5f} + bias {bias_part:.5f} "
          f"= {thermal+bias_part:.5f} ueV/nm3")
    print(f"  noise temperature: two-step {free[2]*to_kelvin:.3f} K, "
          f"hot {hot[2]*to_kelvin:.3f} K")
    print(f"  entropy ratio two-step/hot {free[3]/hot[3]:.4f}")
u_mid_si = nu * mev**2 * both_limits(0.5, ev, kt, kt)[0][1]
print(f"midpoint energy density in SI {u_mid_si:.1f} J/m3")
kte_mid = hot_kt(0.5, ev, kt, kt)
for offset in (0.0, 0.25, 0.5, 1.0):
    print(f"midpoint occupation at E-mu={offset:.2f} meV: two-step "
          f"{two_step(ev/2+offset, 0.5, ev, kt, kt):.4f}, "
          f"hot {fermi(offset, kte_mid):.4f}")
mean_free = quad(lambda s: free_noise(s, ev, kt), 0, 1)[0] * to_kelvin
mean_hot = quad(lambda s: hot_kt(s, ev, kt, kt), 0, 1)[0] * to_kelvin
print(f"wire-averaged noise temperature: two-step {mean_free:.3f} K, "
      f"hot {mean_hot:.3f} K")
print(f"cold-limit Fano factor: two-step {fano_free:.4f}, hot {fano_hot:.4f}")
print(f"largest relative energy gap in quadrature tests {worst_energy_gap:.1e}")
print(f"kinetic model kT/eV {kt_model:.2f}; midpoint shape distance from "
      f"Fermi, no collisions {shape_free:.4f}")
for strength, gap, shape in kinetic_report:
    print(f"  collision strength {strength:.0f}: energy gap {gap:.1e}, "
          f"shape distance {shape:.4f}")
print(f"energy-dependent D test (s={s_b:.2f}, kT/eV={kt_b:.2f}, "
      f"b*eV={slope:.2f}):")
print(f"  hot minus two-step energy {difference_b:.4e}, "
      f"predicted {predicted_b:.4e} nu(eV)^2")


# --- Phonon cooling for an arbitrary distribution (kernel omega^2)
def phonon_loss(f, spacing, kt_bath):
    k = np.arange(1, f.size // 2 + 1)
    omega = k * spacing
    emission = np.array([np.sum(f[j:] * (1 - f[:-j])) for j in k]) * spacing
    return np.sum(omega**3 * (emission - omega / np.expm1(omega / kt_bath))) * spacing


h = 0.02
axis = np.arange(-400, 401) * h
loss_hot = phonon_loss(fermi(axis, kte_mid), h, kt)
loss_free = phonon_loss(two_step(axis + ev / 2, 0.5, ev, kt, kt), h, kt)
assert abs(loss_hot / (24 * zeta(5) * (kte_mid**5 - kt**5)) - 1) < 2e-3

joule = sigma * bias**2 / length**2
cooling_hot = phonon_constant * ((kte_mid * to_kelvin)**5 - bath**5)
cooling_free = cooling_hot * loss_free / loss_hot
print(f"Joule power density {joule:.3e} W/m3")
print(f"midpoint phonon cooling/Joule: two-step {cooling_free/joule:.4f}, "
      f"hot {cooling_hot/joule:.4f}")
print(f"midpoint phonon loss ratio two-step/hot {loss_free/loss_hot:.4f}")
u_quarter = both_limits(0.25, ev, kt, kt)[0][1]
d_effect = (mev / fermi_energy) * third_cumulant * ev**3 / 3 / u_quarter
print(f"relative energy difference from D~E at s=0.25: {d_effect:.2e}")
print(f"mean free path {free_path*1e9:.1f} nm, "
      f"path/length {free_path/length:.4f}")
thouless = hbar * diffusivity / length**2 / mev
print(f"Thouless energy {thouless*1e3:.2f} ueV, over kT {thouless/kt:.4f}")
xi_zero = np.sqrt(np.pi * hbar * diffusivity / (8 * kb * critical))
reduced = np.log(bath / critical)
fluctuation = (np.pi * e**2 * xi_zero / (16 * hbar * section)
               * reduced**-1.5 / sigma)
print(f"pair-fluctuation conductivity / normal, rough: {fluctuation:.1e}")
energy_length = np.sqrt(hbar * diffusivity / (e * bias))
tau_ee = hbar * nu * section * energy_length
tau_diff = length**2 / diffusivity
cross_length = np.sqrt(diffusivity * tau_ee)
print(f"diffusion time {tau_diff*1e9:.3f} ns, "
      f"electron-electron time, rough {tau_ee*1e9:.2f} ns")
print(f"length where these times match, rough {cross_length*1e6:.2f} um")
print(f"hot phonon cooling/Joule at that length, if Te stayed uncooled "
      f"{cooling_hot/joule*(cross_length/length)**2:.3f}")
print("OK")
```

Running it gives:

```
wire length 1.0 um, width 100 nm, thickness 50 nm
bath 1.50 K, bias 1.00 mV, kT 0.1293 meV, eV/kT 7.736
rough inputs: density 1.30e+23 cm^-3, D 100 cm2/s
rough inputs: Tc 0.85 K, phonon constant 1.0e+09 W/(m3 K5)
Fermi energy 9.358 eV, density of states 20.839 /(eV nm3)
conductivity 3.339e+07 S/m, wire resistance 5.990 ohm
s=0.25: mu 0.750 meV, kTe 0.2715 meV, Te 3.150 K
  u by quadrature: two-step 2.52634, hot 2.52634 ueV/nm3
  u by formula: thermal 0.57272 + bias 1.95362 = 2.52634 ueV/nm3
  noise temperature: two-step 3.115 K, hot 3.150 K
  entropy ratio two-step/hot 0.9448
s=0.50: mu 0.500 meV, kTe 0.3045 meV, Te 3.533 K
  u by quadrature: two-step 3.17755, hot 3.17755 ueV/nm3
  u by formula: thermal 0.57272 + bias 2.60483 = 3.17755 ueV/nm3
  noise temperature: two-step 3.654 K, hot 3.533 K
  entropy ratio two-step/hot 0.9489
midpoint energy density in SI 509.1 J/m3
midpoint occupation at E-mu=0.00 meV: two-step 0.5000, hot 0.5000
midpoint occupation at E-mu=0.25 meV: two-step 0.4384, hot 0.3055
midpoint occupation at E-mu=0.50 meV: two-step 0.2502, hot 0.1622
midpoint occupation at E-mu=1.00 meV: two-step 0.0102, hot 0.0361
wire-averaged noise temperature: two-step 2.936 K, hot 2.959 K
cold-limit Fano factor: two-step 0.3333, hot 0.4330
largest relative energy gap in quadrature tests 3.1e-14
kinetic model kT/eV 0.15; midpoint shape distance from Fermi, no collisions 0.1204
  collision strength 3: energy gap 4.2e-05, shape distance 0.0777
  collision strength 100: energy gap 4.2e-05, shape distance 0.0035
energy-dependent D test (s=0.25, kT/eV=0.10, b*eV=0.05):
  hot minus two-step energy -1.5633e-03, predicted -1.5625e-03 nu(eV)^2
Joule power density 3.339e+13 W/m3
midpoint phonon cooling/Joule: two-step 0.0072, hot 0.0163
midpoint phonon loss ratio two-step/hot 0.4440
relative energy difference from D~E at s=0.25: -2.75e-05
mean free path 16.5 nm, path/length 0.0165
Thouless energy 6.58 ueV, over kT 0.0509
pair-fluctuation conductivity / normal, rough: 1.3e-04
diffusion time 0.100 ns, electron-electron time, rough 5.56 ns
length where these times match, rough 7.46 um
hot phonon cooling/Joule at that length, if Te stayed uncooled 0.905
OK
```
